**Defect identification by optimal assignment in a periodic supercell**

The program minimizes $F=\sum(d^2-c^2)$ over partial matchings of atoms to host sites and over a rigid drift, where $d$ is the minimum-image distance after drift removal and $c$ is the cutoff. With $\delta$ the largest relaxation and $D$ the site spacing, it tests recovery of planted defects inside the window $2\delta<c<D-2\delta$. It asserts that the clipped assignment agrees with enumeration of all partial matchings in 40 small cases, and that, for 10 000 random vectors in a skewed cell, coordinate rounding finds every shortest image below half the smallest cell width. In a 216-site GaAs model cell it recovers a vacancy, an antisite, a silicon substitution and an interstitial, with every atom on its planted site. Without drift removal the same cell shows 106 vacancies. Further assertions cover the cutoff-dependent labels of a hopping atom, a case where the nearest-site rule fails, and a split interstitial. Five random snapshots with an rms vibration of 0.021 nm, the value of a simple Debye model at 900 K, are identified correctly, and a 1 % lattice mismatch gives false displacements of up to 0.0135 nm.

## Numerical verification

```python
# Result under test: point defects in a relaxed periodic supercell are found by
# minimizing F = sum over matched pairs (|w|^2 - cutoff^2), where w is the
# minimum-image vector atom - site - drift. Unmatched sites are vacancies,
# unmatched atoms interstitials, matched pairs of unlike species substitutions.
# For static displacements up to delta and site spacing D the planted matching is
# recovered, from a start within delta of the true drift, if
# 2*delta < cutoff < D - 2*delta and every interstitial is farther than
# cutoff + delta from all host sites. Lengths are in nm.
import itertools
import numpy as np
from scipy.optimize import linear_sum_assignment
from scipy.integrate import quad
from scipy.stats import chi
from scipy import constants as const

rng = np.random.default_rng(7)
A = 0.565                                  # rough GaAs lattice constant
BOND = np.sqrt(3) * A / 4
PRIM = A / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
CUT = 0.15


def image(v, cell, reach=0):
    """Periodic image by rounding; reach > 0 also searches neighbouring cells."""
    f = v @ np.linalg.inv(cell)
    base = (f - np.rint(f)) @ cell
    if reach == 0:
        return base
    shifts = np.array(list(itertools.product(range(-reach, reach + 1), repeat=3))) @ cell
    trial = base[..., None, :] + shifts
    best = np.argmin((trial**2).sum(-1), axis=-1)
    return np.take_along_axis(trial, best[..., None, None], axis=-2)[..., 0, :]


def make_host(n):
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    cells = np.array(list(np.ndindex(n, n, n)), float)
    ga = (cells[:, None] + fcc).reshape(-1, 3)
    kinds = np.array(["Ga"] * len(ga) + ["As"] * len(ga))
    return np.vstack([ga, ga + 0.25]) * A, kinds, np.eye(3) * n * A


def partial_assignment(d2, cutoff):
    cost = np.minimum(d2 - cutoff**2, 0)
    i, j = linear_sum_assignment(cost)
    keep = cost[i, j] < 0
    return i[keep], j[keep], cost[i, j].sum()


def match(atoms, sites, cell, drift, cutoff):
    w = image(atoms[None] - sites[:, None] - drift, cell)
    i, j, energy = partial_assignment((w**2).sum(-1), cutoff)
    return i, j, w[i, j], energy


def align(atoms, sites, cell, start, cutoff):
    """Alternate assignment and drift update until the drift is stationary."""
    drift, previous = np.array(start, float), np.inf
    for _ in range(100):
        i, j, w, energy = match(atoms, sites, cell, drift, cutoff)
        assert energy <= previous + 1e-10, "objective rose"
        previous = energy
        if len(i) == 0:
            break
        step = w.mean(axis=0)
        if np.linalg.norm(step) < 1e-12:
            break
        drift = drift + step
    else:
        raise AssertionError("alternation did not settle")
    owner = np.full(len(atoms), -1)
    owner[j] = i
    return owner, drift, energy


def identify(atoms, sites, cell, cutoff):
    best = None
    for j in range(8):
        for b in (0, len(sites) // 2):     # one site of each sublattice
            start = image(atoms[j] - sites[b], PRIM, 1)
            result = align(atoms, sites, cell, start, cutoff)
            if best is None or result[2] < best[2] - 1e-12:
                best = result
    return align(atoms, sites, cell, image(best[1], PRIM, 1), cutoff)


def labels(owner, atom_kinds, site_kinds):
    out = ["V_" + site_kinds[i] for i in range(len(site_kinds)) if i not in set(owner)]
    for j, i in enumerate(owner):
        if i < 0:
            out.append(atom_kinds[j] + "_i")
        elif atom_kinds[j] != site_kinds[i]:
            out.append(atom_kinds[j] + "_" + site_kinds[i])
    return sorted(str(s) for s in out)


# --- rounding against explicit image search in a skewed cell ---
skew = 3 * PRIM
half_width = 0.5 / np.linalg.norm(np.linalg.inv(skew), axis=0).max()
vectors = rng.random((10000, 3)) @ skew
d_round = np.linalg.norm(image(vectors, skew), axis=1)
d_true = np.linalg.norm(image(vectors, skew, 2), axis=1)
wrong = d_round > d_true + 1e-9
assert wrong.any() and d_true[wrong].min() >= half_width - 1e-9
print(f"skewed cell: half smallest width = {half_width:.4f} nm")
print(f"skewed cell: rounding wrong for {100*wrong.mean():.1f} % of vectors")
print(f"skewed cell: shortest wrong vector = {d_true[wrong].min():.4f} nm")


# --- clipped assignment against enumeration of all partial matchings ---
def enumerate_best(d2, cutoff, row=0, used=()):
    n, m = d2.shape
    if row == n:
        return (m - len(used)) * cutoff**2 / 2
    best = cutoff**2 / 2 + enumerate_best(d2, cutoff, row + 1, used)
    for col in range(m):
        if col not in used:
            best = min(best, d2[row, col] + enumerate_best(d2, cutoff, row + 1, used + (col,)))
    return best


for _ in range(40):
    p, q = rng.random((4, 3)), rng.random((5, 3))
    d2 = ((p[:, None] - q[None])**2).sum(-1)
    i, j, energy = partial_assignment(d2, 0.5)
    assert abs(energy + 0.5**2 * 9 / 2 - enumerate_best(d2, 0.5)) < 1e-12
    free = np.delete(np.delete(d2, i, axis=0), j, axis=1)
    assert free.size == 0 or free.min() >= 0.5**2
print("enumeration of partial matchings: 40 random cases agree")

# --- main example: four planted defects in a 216-site cell ---
sites, kinds, cell = make_host(3)


def site_at(x, y, z):
    return int(np.argmin(np.linalg.norm(image(sites - A * np.array([x, y, z]), cell), axis=1)))


vac, anti, sil = site_at(0, 0, 0), site_at(1.5, 1.5, 0), site_at(1.5, 0, 1.5)
hole = A * np.array([0.75, 2.25, 2.25])
field = np.zeros_like(sites)
for centre, amplitude in ((sites[vac], -0.025), (sites[anti], 0.01),
                          (sites[sil], -0.01), (hole, 0.02)):
    v = image(sites - centre, cell)
    d = np.linalg.norm(v, axis=1)
    far = d > 1e-6
    field[far] += amplitude * (BOND / d[far, None])**2 * v[far] / d[far, None]
noise = rng.normal(size=sites.shape)
noise *= (0.003 * rng.random(len(sites)) / np.linalg.norm(noise, axis=1))[:, None]
displacement = field + noise
atom_kinds = kinds.copy()
atom_kinds[anti], atom_kinds[sil] = "As", "Si"
regular = np.delete(np.arange(len(sites)), vac)
true_drift = np.array([0.11, 0.08, -0.05])
unwrapped = np.vstack([sites[regular] + displacement[regular], hole]) + true_drift
order = rng.permutation(len(unwrapped))
atoms = ((unwrapped @ np.linalg.inv(cell)) % 1.0 @ cell)[order]
truth = np.append(regular, -1)[order]
types = np.append(atom_kinds[regular], "As")[order]
delta = np.linalg.norm(displacement[regular], axis=1).max()
hole_gap = np.linalg.norm(image(sites - hole, cell), axis=1).min()
assert 2 * delta < CUT < BOND - 2 * delta and hole_gap > CUT + delta

owner, drift, energy = identify(atoms, sites, cell, CUT)
found = labels(owner, types, kinds)
assert np.array_equal(owner, truth)
assert found == ["As_Ga", "As_i", "Si_Ga", "V_Ga"]
mean_relax = displacement[regular].mean(axis=0)
assert np.allclose(drift, true_drift + mean_relax, atol=1e-10)
distance = np.linalg.norm(image(atoms[None] - sites[:, None] - drift, cell), axis=-1)
pair = np.zeros(distance.shape, bool)
pair[owner[owner >= 0], np.where(owner >= 0)[0]] = True
assert distance[~pair].min() > CUT
print(f"lattice constant = {A:.3f} nm, cell edge = {cell[0, 0]:.3f} nm")
print(f"site spacing D = {BOND:.4f} nm, cutoff = {CUT:.3f} nm")
print(f"host sites = {len(sites)}, atoms = {len(atoms)}")
for name in ("Ga", "As", "Si"):
    print(f"atoms added relative to host, {name}: {(types == name).sum() - (kinds == name).sum():+d}")
print(f"largest planted relaxation delta = {delta:.4f} nm")
print(f"window for cutoff: {2*delta:.4f} to {BOND - 2*delta:.4f} nm")
print("planted drift (nm):", np.round(true_drift, 4), f"length {np.linalg.norm(true_drift):.4f}")
print("recovered drift (nm):", np.round(drift, 5))
print(f"length of mean relaxation = {np.linalg.norm(mean_relax):.5f} nm")
print("defects found:", ", ".join(found))
print(f"largest matched distance = {distance[pair].max():.4f} nm")
print(f"shortest unmatched atom-site distance = {distance[~pair].min():.4f} nm")
print(f"objective F at solution = {energy:.4f} nm^2")

i, j, _, energy0 = match(atoms, sites, cell, np.zeros(3), CUT)
raw = np.full(len(atoms), -1)
raw[j] = i
raw_vacancies = len(sites) - len(i)
stuck, _, stuck_energy = align(atoms, sites, cell, np.zeros(3), CUT)
assert raw_vacancies > 50 and (stuck >= 0).sum() < 166 and stuck_energy > energy + 0.5
print(f"no drift removal: {raw_vacancies} vacancies, F = {energy0:.4f} nm^2")
print(f"alternation from zero drift: {len(sites)-(stuck >= 0).sum()} vacancies, F = {stuck_energy:.4f} nm^2")
scan = np.array([align(atoms, sites, cell, np.array(g) / 5 @ PRIM, CUT)[2]
                 for g in np.ndindex(5, 5, 5)])
assert scan.min() >= energy - 1e-9
print(f"grid of {len(scan)} starts: lowest F = {scan.min():.4f} nm^2")
print(f"grid starts that reach the solution = {(scan < energy + 1e-8).sum()}")

# --- arsenic atom hopping into a neighbouring gallium vacancy ---
small, small_kinds, small_cell = make_host(2)
as_site = len(small) // 2


def hop_labels(x, cutoff):
    pos = small.copy()
    pos[as_site] += x * (small[0] - small[as_site])
    own, _, _ = identify(pos[1:], small, small_cell, cutoff)
    return labels(own, small_kinds[1:], small_kinds)


def label_change(low, high, cutoff):
    first = hop_labels(low, cutoff)
    assert first != hop_labels(high, cutoff)
    for _ in range(10):
        mid = (low + high) / 2
        if hop_labels(mid, cutoff) == first:
            low = mid
        else:
            high = mid
    return (low + high) / 2


SHORT = 0.10
assert hop_labels(0.3, SHORT) == ["V_Ga"]
assert hop_labels(0.5, SHORT) == ["As_i", "V_As", "V_Ga"]
assert hop_labels(0.7, SHORT) == ["As_Ga", "V_As"]
assert hop_labels(0.45, CUT) == ["V_Ga"] and hop_labels(0.55, CUT) == ["As_Ga", "V_As"]
enter, leave = label_change(0.3, 0.5, SHORT), label_change(0.5, 0.7, SHORT)
# alternation from zero drift changes label where the hopping atom is one cutoff from a site;
# the joint minimum over matching and drift changes label at about 0.412 and 0.588
assert abs(enter - SHORT / BOND) < 0.02 and abs(leave - 1 + SHORT / BOND) < 0.02
for x in (0.3, 0.5, 0.7):
    print(f"hop fraction {x:.2f}, cutoff {SHORT:.2f} nm:", ", ".join(hop_labels(x, SHORT)))
for x in (0.45, 0.55):
    print(f"hop fraction {x:.2f}, cutoff {CUT:.2f} nm:", ", ".join(hop_labels(x, CUT)))
print(f"split window found: {enter:.3f} to {leave:.3f}")
print(f"split window predicted: {SHORT/BOND:.3f} to {1-SHORT/BOND:.3f}")

# --- stress case: two displaced atoms share the same nearest site ---
pos = small.copy()
pos[as_site] += 0.42 * (small[0] - small[as_site])
pos[1] += 0.54 * (small[as_site] - small[1])
own, _, _ = identify(pos[1:], small, small_cell, CUT)
d = np.linalg.norm(image(pos[1:][None] - small[:, None], small_cell), axis=-1)
nearest_empty = len(small) - len(set(d.argmin(axis=0)))
assert labels(own, small_kinds[1:], small_kinds) == ["V_Ga"] and 0 not in own
assert nearest_empty == 2
print(f"stress case: moves = {0.42*BOND:.4f} and {0.54*BOND:.4f} nm")
print(f"stress case: empty sites by nearest-site rule = {nearest_empty}")
print("stress case, optimal assignment:", ", ".join(labels(own, small_kinds[1:], small_kinds)))

# --- split interstitial: two arsenic atoms around one arsenic site ---
pos = small.copy()
pos[as_site, 2] += 0.112
pos = np.vstack([pos, small[as_site] - [0, 0, 0.118]])
pair_kinds = np.append(small_kinds, "As")
own, shift, _ = identify(pos, small, small_cell, CUT)
assert labels(own, pair_kinds, small_kinds) == ["As_i"]
extra = int(np.where(own < 0)[0][0])
gap = np.linalg.norm(image(pos[extra] - small - shift, small_cell), axis=1).min()
assert gap < CUT
print("split interstitial labelled:", ", ".join(labels(own, pair_kinds, small_kinds)))
print(f"split interstitial: unmatched atom to occupied site = {gap:.4f} nm")

# --- neglected effects: thermal vibration and lattice mismatch ---
DEBYE = 350.0                              # rough heat-capacity Debye temperature, K; understates GaAs vibration amplitudes
mass = 0.5 * (69.723 + 74.922) * const.atomic_mass


def mean_square(T):
    integral = quad(lambda x: x / np.expm1(x) if x > 0 else 1.0, 0, DEBYE / T)[0]
    return (9 * const.hbar**2 / (mass * const.k * DEBYE)
            * (0.25 + (T / DEBYE)**2 * integral) * 1e18)


top = const.k * DEBYE / const.hbar
omega = (np.arange(20000) + 0.5) / 20000 * top
weight = 3 * omega**2 / top**3 * (top / 20000)
limit = min(CUT / 2, (BOND - CUT) / 2)
print(f"largest displacement covered by the guarantee = {limit:.4f} nm")
for T in (300.0, 900.0):
    modes = const.hbar / (2 * mass * omega) / np.tanh(const.hbar * omega / (2 * const.k * T))
    assert abs(3 * (weight * modes).sum() * 1e18 / mean_square(T) - 1) < 1e-5
    sigma = np.sqrt(mean_square(T) / 3)
    outside = len(atoms) * chi.sf(limit / sigma, 3)
    print(f"{T:.0f} K: rms vibration = {np.sqrt(3)*sigma:.4f} nm, atoms beyond guarantee by vibration alone = {outside:.1e}")
for _ in range(5):                         # sigma now belongs to 900 K
    hot = atoms + rng.normal(scale=sigma, size=atoms.shape)
    assert np.array_equal(identify(hot, sites, cell, CUT)[0], truth)
print("900 K snapshots identified correctly = 5 of 5")
strain = 0.01
own, shift, _ = align(sites * (1 + strain), sites, cell, np.zeros(3), CUT)
w = image(sites * (1 + strain) - sites[own] - shift, cell)
misfit = np.linalg.norm(w, axis=1).max()
bound = strain * np.sqrt(3) * cell[0, 0] / 2
assert np.array_equal(own, np.arange(len(sites))) and 0.8 * bound < misfit <= bound
print(f"1 % lattice mismatch: largest false displacement = {misfit:.4f} nm")
print(f"1 % lattice mismatch: half-diagonal estimate = {bound:.4f} nm")
print("finished without a failed check")
```

Running it gives:

```
skewed cell: half smallest width = 0.4893 nm
skewed cell: rounding wrong for 25.2 % of vectors
skewed cell: shortest wrong vector = 0.4925 nm
enumeration of partial matchings: 40 random cases agree
lattice constant = 0.565 nm, cell edge = 1.695 nm
site spacing D = 0.2447 nm, cutoff = 0.150 nm
host sites = 216, atoms = 216
atoms added relative to host, Ga: -3
atoms added relative to host, As: +2
atoms added relative to host, Si: +1
largest planted relaxation delta = 0.0296 nm
window for cutoff: 0.0593 to 0.1854 nm
planted drift (nm): [ 0.11  0.08 -0.05] length 0.1449
recovered drift (nm): [ 0.10991  0.07972 -0.05016]
length of mean relaxation = 0.00033 nm
defects found: As_Ga, As_i, Si_Ga, V_Ga
largest matched distance = 0.0298 nm
shortest unmatched atom-site distance = 0.2149 nm
objective F at solution = -4.8255 nm^2
no drift removal: 106 vacancies, F = -1.0188 nm^2
alternation from zero drift: 108 vacancies, F = -2.4228 nm^2
grid of 125 starts: lowest F = -4.8255 nm^2
grid starts that reach the solution = 40
hop fraction 0.30, cutoff 0.10 nm: V_Ga
hop fraction 0.50, cutoff 0.10 nm: As_i, V_As, V_Ga
hop fraction 0.70, cutoff 0.10 nm: As_Ga, V_As
hop fraction 0.45, cutoff 0.15 nm: V_Ga
hop fraction 0.55, cutoff 0.15 nm: As_Ga, V_As
split window found: 0.409 to 0.591
split window predicted: 0.409 to 0.591
stress case: moves = 0.1028 and 0.1321 nm
stress case: empty sites by nearest-site rule = 2
stress case, optimal assignment: V_Ga
split interstitial labelled: As_i
split interstitial: unmatched atom to occupied site = 0.1197 nm
largest displacement covered by the guarantee = 0.0473 nm
300 K: rms vibration = 0.0124 nm, atoms beyond guarantee by vibration alone = 3.6e-07
900 K: rms vibration = 0.0211 nm, atoms beyond guarantee by vibration alone = 3.8e-01
900 K snapshots identified correctly = 5 of 5
1 % lattice mismatch: largest false displacement = 0.0135 nm
1 % lattice mismatch: half-diagonal estimate = 0.0147 nm
finished without a failed check
```
